**Fröhlich coupling, \(\alpha\) and \(r_p\) from a quantised dielectric continuum**

In atomic units the longitudinal optical field couples to an electron with \(V_q^2=2\pi\omega/(\kappa\,{\rm Vol}\,q^2)\), where \(1/\kappa=1/\varepsilon_\infty-1/\varepsilon_0\), \(\omega=\omega_T\sqrt{\varepsilon_0/\varepsilon_\infty}\) is the LO frequency and Vol is the normalisation volume; a band mass \(m\) adds the length \(r_p=(2m\omega)^{-1/2}\) and the constant \(\alpha=\kappa^{-1}\sqrt{m/2\omega}\). The program asserts the Born–Huang force, the Lyddane–Sachs–Teller relation and the cross coefficient symbolically, and asserts the mode count, the zero-point potential covariance and the static \(1/\varepsilon_0\) screening on a finite-difference grid treated without a mode expansion. It asserts that the integrated loss function and an Ewald-summed cubic lattice of polarisable dipoles reproduce \(V_q^2\), the latter with a deviation that falls fourfold when \(qa\) is halved and with negligible transverse coupling. Exact diagonalisation of an electron with two modes is compared with the perturbative energy and displacement, and quadratures are compared with \(E_2(k)=-\alpha\omega\arcsin(kr_p)/(kr_p)\) and \(N=\alpha/2\) for three parameter sets, and with the curvature change \(-\alpha/6\), the cutoff fraction, the cloud potential \((1-e^{-r/r_p})/\kappa r\) and its enclosed charge for the example; the SI forms are compared with the atomic-unit values. For the model values \(\varepsilon_\infty=5\), \(\varepsilon_0=10\), \(m=0.2\,m_e\) and \(\hbar\omega=0.040\) eV the output shows \(r_p=21.8\) Å, \(\alpha=0.825\), \(E_2(0)=-0.0330\) eV and \(N=0.41\). Half of \(E_2(0)\) comes from \(q<1/r_p\), and a Debye cutoff for \(a=5\) Å keeps the fraction 0.963.

## Verification by program

```python
# Froehlich Hamiltonian from a quantised dielectric continuum (atomic units inside).
# Result under test: coupling V_q^2 = 2 pi om /(kappa Vol q^2), 1/kappa = 1/ei - 1/e0,
# om = LO frequency = wT sqrt(e0/ei), rp = (2 m om)^(-1/2), alpha = sqrt(m/(2 om))/kappa,
# E2(k) = -alpha om asin(k rp)/(k rp), N = alpha/2, cloud potential (1-exp(-r/rp))/(kappa r).
# ei, e0: high-frequency and static dielectric constants; m: band mass; w: ionic
# displacement field with w'' = -wT^2 w + b E and D = ei E + 4 pi b w.
import numpy as np
import sympy as sp
from scipy import constants as sc
from scipy.integrate import quad
from scipy.special import erfc

HA = sc.physical_constants['Hartree energy in eV'][0]
BOHR = sc.physical_constants['Bohr radius'][0] * 1e10
pi = np.pi
def show(label, val, unit=''):
    print(f'{label} = {val:.6g} {unit}'.rstrip())
def close(a, c, tol):
    assert abs(a - c) <= tol * abs(c), (a, c)

# symbolic continuum algebra
w, E, D, x = sp.symbols('w E D x', real=True)
sb, sT, si, sd = sp.symbols('b wT ei d', positive=True)
s0 = si + sd
eps = si + 4*sp.pi*sb*sp.solve(-x**2*w + sT**2*w - sb*E, w)[0]/E
bsol = sp.solve(eps.subs(x, 0) - s0, sb)[-1]
U = sT**2*w**2/2 + (D - 4*sp.pi*sb*w)**2/(8*sp.pi*si)
assert sp.simplify(-sp.diff(U, w) - (-sT**2*w + sb*(D - 4*sp.pi*sb*w)/si)) == 0
wL2 = sp.diff(U, w, 2).subs(sb, bsol)
assert sp.simplify(wL2 - sT**2*s0/si) == 0
assert sp.simplify(eps.subs(sb, bsol).subs(x, sp.sqrt(wL2))) == 0
assert sp.simplify(sp.diff(U, w, D).subs(sb, bsol)**2 - wL2*(1/si - 1/s0)/(4*sp.pi)) == 0

# worked-example parameters
ei, e0, m, om_eV, a_A = 5.0, 10.0, 0.2, 0.040, 5.0
om = om_eV/HA
kap = 1/(1/ei - 1/e0)
wT = om*np.sqrt(ei/e0)
b = np.sqrt((e0 - ei)*wT**2/(4*pi))
rp = (2*m*om)**-0.5
alpha = np.sqrt(m/(2*om))/kap
A = 2*pi*om/kap          # Vol * q^2 * V_q^2

# real-space grid: diagonalise the field energy, no mode expansion
N, h = 5, 10.0
I = np.eye(N)
d1 = (np.roll(I, 1, axis=1) - I)/h
k3 = lambda p, q, r: np.kron(p, np.kron(q, r))
G = np.vstack([k3(d1, I, I), k3(I, d1, I), k3(I, I, d1)])
Lp = np.linalg.pinv(G.T @ G, rcond=1e-10, hermitian=True)
Phi = 4*pi*b/ei*Lp @ G.T             # potential made by w (Gauss law)
M = G @ Phi
K = wT**2*np.eye(3*N**3) + ei/(4*pi)*M.T @ M
lam, vec = np.linalg.eigh(K)
nL = int(np.sum(abs(np.sqrt(lam)/om - 1) < 1e-9))
nT = int(np.sum(abs(np.sqrt(lam)/wT - 1) < 1e-9))
assert nL == N**3 - 1 and nT == 2*N**3 + 1
cov = Phi @ (vec/np.sqrt(lam)) @ vec.T @ Phi.T/(2*h**3)
idx = np.array([(i, j, k) for i in range(N) for j in range(N) for k in range(N)])
qs = 2*pi*idx[1:]/(N*h)
V2 = A/((N*h)**3*np.sum((2*np.sin(qs*h/2)/h)**2, axis=1))   # grid form of q^2
phase = np.exp(1j*qs @ (idx*h).T)
cov_err = np.max(abs(cov[0] - (V2 @ phase).real))/cov[0, 0]
assert cov_err < 1e-9
n = np.zeros(N**3); n[0] = 1.0; n[57] = -1.0
rho = n/h**3
f0 = G @ Lp @ rho*4*pi/ei
wmin = np.linalg.solve(K, -ei/(4*pi)*M.T @ f0)
Ug = lambda v: h**3*(0.5*wT**2*v @ v + ei/(8*pi)*np.sum((f0 + M @ v)**2))
close(Ug(wmin) - Ug(0*wmin), -np.sum(V2*abs(phase @ n)**2)/om, 1e-9)
screen = Ug(wmin)/(0.5*h**3*4*pi*rho @ Lp @ rho)
close(screen, 1/e0, 1e-9)

# loss function with small damping g (relative error of order g/pi)
g = 1e-4
loss = lambda y: (-1/(ei + 4*pi*b**2/(wT**2 - (y*om)**2 - 1j*g*y*om**2))).imag
cuts = [0, 0.9, 1 - 50*g, 1, 1 + 50*g, 1.1, 2, np.inf]
Lint = sum(quad(loss, p, q, limit=400)[0] for p, q in zip(cuts[:-1], cuts[1:]))
close(4*Lint*om, A, 2e-4)

# simple cubic lattice of point dipoles, Ewald sum of the dipole field tensor
a = a_A/BOHR
Om = a**3
rng = np.arange(-6, 7)
mesh = np.array(np.meshgrid(rng, rng, rng)).reshape(3, -1).T.astype(float)
def T(q, eta=2.5/a):
    Kv = q + 2*pi/a*mesh
    K2 = np.sum(Kv**2, axis=1)
    t = -4*pi/Om*np.einsum('n,na,nb->ab', np.exp(-K2/(4*eta**2))/K2, Kv, Kv)
    R = a*mesh[np.any(mesh != 0, axis=1)]
    r = np.linalg.norm(R, axis=1)
    ce = 2*eta/np.sqrt(pi)*np.exp(-(eta*r)**2)
    g1 = -erfc(eta*r)/r**2 - ce/r
    g2 = 2*erfc(eta*r)/r**3 + 2*ce/r**2 + 2*eta**2*ce
    c = np.cos(R @ q)
    t += np.einsum('n,na,nb->ab', c*(g2 - g1/r)/r**2, R, R)
    return t + np.eye(3)*(np.sum(c*g1/r) + 4*eta**3/(3*np.sqrt(pi)))
ae_A, ai_A, w0_eV = 15.0, 5.0, 0.030
ae, ai = ae_A/BOHR**3, ai_A/BOHR**3
spring = 1/ai                        # ionic charge 1
mu = spring/(w0_eV/HA)**2
def modes(q):
    t = T(q)
    dress = np.linalg.inv(np.eye(3) - ae*t)
    l, v = np.linalg.eigh((spring*np.eye(3) - t @ dress)/mu)
    f = np.sqrt(l)
    return f, Om*(4*pi*(q @ dress @ v)/(Om*(q @ q)))**2/(2*mu*f)*(q @ q)
u = np.array([1., 2., 3.])/np.sqrt(14)
assert np.max(abs(T(u/a, 2/a) - T(u/a, 3/a)))*Om < 1e-8
assert abs(np.trace(T(u/a)))*Om < 1e-8
Tt = T(np.array([0, 0, 1e-5/a]))[0, 0]
epsl = lambda al: 1 + 4*pi/Om*al/(1 - al*Tt)
li, l0 = epsl(ae), epsl(ae + ai)
fr, _ = modes(1e-5*u/a)
close(fr[2]**2/fr[0]**2, l0/li, 1e-8)
Al = 2*pi*fr[0]*np.sqrt(l0/li)*(1/li - 1/l0)
c1, c2 = modes(0.1*u/a)[1]/Al, modes(0.05*u/a)[1]/Al
assert abs(c1[2] - 1) < 2e-3 and max(c1[:2]) < 1e-4
ratio = (c1[2] - 1)/(c2[2] - 1)
assert abs(ratio - 4) < 0.1

# exact diagonalisation: electron plane waves with the two modes +q and -q
q0, Vs, nf, ne = 1.3/rp, 0.01*om, 4, 7
bb = np.diag(np.sqrt(np.arange(1., nf)), 1)
If, up = np.eye(nf), np.eye(ne, k=-1)
kin = np.diag(((np.arange(ne) - 3)*q0)**2/(2*m))
X = k3(up, bb, If) + k3(up, If, bb.T)
H = k3(kin, If, If) + om*(k3(np.eye(ne), bb.T @ bb, If) + k3(np.eye(ne), If, bb.T @ bb))
ev, ec = np.linalg.eigh(H - Vs*(X + X.T))
den = om + q0**2/(2*m)
close(ev[0], -2*Vs**2/den, 1e-3)     # higher orders are (Vs/om)^2 smaller
close(ec[:, 0] @ X @ ec[:, 0], 2*Vs/den, 1e-3)

# second-order sums by quadrature in unscaled units, q = exp(t)
mu_x, mu_w = np.polynomial.legendre.leggauss(40)
def qsum(k, mm, oo, kk, power=1, tmax=40.0):
    def f(t):
        q = np.exp(t)
        return q*np.sum(mu_w/(oo + q*q/(2*mm) - k*q*mu_x/mm)**power)
    val = quad(f, -40, tmax, epsabs=0, epsrel=1e-11, limit=400)[0]
    return val*2*pi*oo/kk/(2*pi)**2
for mm, oo, kk in [(m, om, kap), (0.07, 3e-3, 50.), (2.0, 5e-4, 3.)]:
    al, r0 = np.sqrt(mm/(2*oo))/kk, (2*mm*oo)**-0.5
    close(qsum(0, mm, oo, kk)/oo, al, 1e-8)
    close(qsum(0.6/r0, mm, oo, kk)/oo, al*np.arcsin(0.6)/0.6, 1e-8)
    close(qsum(0, mm, oo, kk, 2), al/2, 1e-8)
E2, Nph = -qsum(0, m, om, kap), qsum(0, m, om, kap, 2)
ks = 0.02/rp
curv = (-qsum(ks, m, om, kap) - E2)/(ks**2/(2*m))
close(curv, -alpha/6, 1e-3)          # quartic term in k gives 2e-4
half = -qsum(0, m, om, kap, tmax=np.log(1/rp))/E2
close(half, 0.5, 1e-8)
qD = (6*pi**2)**(1/3)/a
frac = -qsum(0, m, om, kap, tmax=np.log(qD))/E2
close(frac, 2/pi*np.arctan(qD*rp), 1e-8)

# cloud potential from the q sum, enclosed charge from Gauss law
def pot(r):
    f = lambda q: om/(om + q*q/(2*m))
    Q = 0.1
    s = quad(lambda q: f(q)*r*np.sinc(q*r/pi), 0, Q, epsabs=1e-12, epsrel=1e-12, limit=400)[0]
    s += quad(lambda q: f(q)/q, Q, np.inf, weight='sin', wvar=r, epsabs=1e-11)[0]
    return 2*A/om/(2*pi**2*r)*s
for y in (0.5, 1.0, 3.0):
    r = y*rp
    close(pot(r), (1 - np.exp(-y))/(kap*r), 1e-7)
    Qin = -r*r*(pot(1.001*r) - pot(0.999*r))/(0.002*r)
    close(Qin, (1 - (1 + y)*np.exp(-y))/kap, 1e-4)
Q1 = -rp*(pot(1.001*rp) - pot(0.999*rp))/0.002

# SI forms
wSI, mSI = om_eV*sc.e/sc.hbar, m*sc.m_e
close(np.sqrt(sc.hbar/(2*mSI*wSI))*1e10, rp*BOHR, 1e-7)
close(sc.e**2/(4*pi*sc.epsilon_0*sc.hbar*kap)*np.sqrt(mSI/(2*sc.hbar*wSI)), alpha, 1e-7)
close(4*pi*alpha*om**2*rp, A, 1e-12)

show('hartree', HA, 'eV'); show('bohr', BOHR, 'angstrom')
show('e^2/(4 pi eps_vac)', HA*BOHR, 'eV angstrom')
show('hbar^2/(2 m_e)', HA*BOHR**2/2, 'eV angstrom^2')
show('input eps_inf', ei); show('input eps_0', e0); show('input m', m, 'm_e')
show('input hbar omega_LO', om_eV, 'eV'); show('input lattice constant', a_A, 'angstrom')
show('hbar omega_TO', wT*HA, 'eV'); show('kappa', kap); show('1/kappa', 1/kap)
show('r_p', rp*BOHR, 'angstrom'); show('r_p (converted)', rp, 'bohr')
show('1/r_p', 1/(rp*BOHR), '1/angstrom'); show('r_p/a', rp/a)
show('e^2/(kappa r_p)', HA/(kap*rp), 'eV'); show('alpha', alpha)
show('Vol q^2 V_q^2', A*HA**2*BOHR, 'eV^2 angstrom')
show('Vol V_q^2 at q=1/r_p', A*rp**2*HA**2*BOHR**3, 'eV^2 angstrom^3')
show('E2(0) by quadrature', E2*HA, 'eV'); show('E2(0) (converted)', E2, 'hartree')
show('-alpha hbar omega', -alpha*om_eV, 'eV')
show('curvature change by quadrature', curv); show('-alpha/6', -alpha/6)
show('m*/m = 1/(1-alpha/6)', 1/(1 - alpha/6)); show('1+alpha/6', 1 + alpha/6)
show('phonon number by quadrature', Nph)
show('cloud potential at r_p', pot(rp)*HA, 'V')
show('cloud charge inside r_p', Q1, 'e'); show('fraction of 1/kappa inside r_p', Q1*kap)
show('fraction of E2 from q<1/r_p', half)
show('q_D', qD/BOHR, '1/angstrom'); show('q_D r_p', qD*rp)
show('fraction of E2 from q<q_D', frac); show('E2 with cutoff', frac*E2*HA, 'eV')
show('grid: points per side', N); show('grid: LO modes', nL); show('grid: modes at omega_TO', nT)
show('grid: covariance error', cov_err); show('grid: relaxed/vacuum Coulomb energy', screen)
show('loss: damping/omega', g); show('loss: coupling/formula', 4*Lint*om/A)
show('lattice: electronic polarisability', ae_A, 'angstrom^3')
show('lattice: ionic polarisability', ai_A, 'angstrom^3')
show('lattice: bare mode', w0_eV, 'eV')
show('lattice: eps_inf', li); show('lattice: eps_0', l0)
show('lattice: hbar omega_TO', fr[0]*HA, 'eV'); show('lattice: hbar omega_LO', fr[2]*HA, 'eV')
show('lattice: LO coupling/formula - 1, qa=0.1', c1[2] - 1)
show('lattice: LO coupling/formula - 1, qa=0.05', c2[2] - 1)
show('lattice: ratio of deviations', ratio)
show('lattice: largest TO coupling/formula, qa=0.1', max(c1[:2]))
show('two modes: exact/second-order energy', ev[0]/(-2*Vs**2/den))
print('all good')
```

Printed output:

```
hartree = 27.2114 eV
bohr = 0.529177 angstrom
e^2/(4 pi eps_vac) = 14.3996 eV angstrom
hbar^2/(2 m_e) = 3.80998 eV angstrom^2
input eps_inf = 5
input eps_0 = 10
input m = 0.2 m_e
input hbar omega_LO = 0.04 eV
input lattice constant = 5 angstrom
hbar omega_TO = 0.0282843 eV
kappa = 10
1/kappa = 0.1
r_p = 21.8231 angstrom
r_p (converted) = 41.2397 bohr
1/r_p = 0.045823 1/angstrom
r_p/a = 4.36462
e^2/(kappa r_p) = 0.0659835 eV
alpha = 0.824794
Vol q^2 V_q^2 = 0.361903 eV^2 angstrom
Vol V_q^2 at q=1/r_p = 172.355 eV^2 angstrom^3
E2(0) by quadrature = -0.0329917 eV
E2(0) (converted) = -0.00121242 hartree
-alpha hbar omega = -0.0329917 eV
curvature change by quadrature = -0.13749
-alpha/6 = -0.137466
m*/m = 1/(1-alpha/6) = 1.15937
1+alpha/6 = 1.13747
phonon number by quadrature = 0.412397
cloud potential at r_p = 0.0417095 V
cloud charge inside r_p = 0.0264241 e
fraction of 1/kappa inside r_p = 0.264241
fraction of E2 from q<1/r_p = 0.5
q_D = 0.779555 1/angstrom
q_D r_p = 17.0123
fraction of E2 from q<q_D = 0.962622
E2 with cutoff = -0.0317586 eV
grid: points per side = 5
grid: LO modes = 124
grid: modes at omega_TO = 251
grid: covariance error = 8.48352e-16
grid: relaxed/vacuum Coulomb energy = 0.1
loss: damping/omega = 0.0001
loss: coupling/formula = 0.999968
lattice: electronic polarisability = 15 angstrom^3
lattice: ionic polarisability = 5 angstrom^3
lattice: bare mode = 0.03 eV
lattice: eps_inf = 4.03203
lattice: eps_0 = 7.0966
lattice: hbar omega_TO = 0.0244294 eV
lattice: hbar omega_LO = 0.0324098 eV
lattice: LO coupling/formula - 1, qa=0.1 = 0.000688292
lattice: LO coupling/formula - 1, qa=0.05 = 0.000172068
lattice: ratio of deviations = 4.00011
lattice: largest TO coupling/formula, qa=0.1 = 1.30018e-06
two modes: exact/second-order energy = 1.00002
all good
```
